# Apparent thermal conductivity of a film with interface resistance: a program that tests the result

```python
# Result under test: a film between two heat reservoirs has the apparent
# conductivity k_app = q*d/DT = d/(d/kappa + R), with R = R1 + R2.
#   d      film thickness (m)       kappa  film conductivity (W/(m K))
#   R1, R2 interface resistances at the hot and cold face (m^2 K/W)
#   q      steady heat flux (W/m^2) DT     total temperature difference (K)
# The independent road solves the heat balance at grid points. Both face
# temperatures are unknowns, and resistances are never added in series.
# All temperatures are measured from that of the cold reservoir.
import numpy as np
from scipy.linalg import eigh

nm = 1e-9
kappa = 0.3
R1, R2 = 10e-9, 20e-9
R = R1 + R2
DT = 10.0
heat_capacity = 1.5e6      # J/(m^3 K)
step = 1 * nm              # grid spacing


def balance_matrix(kappa_elements, r_hot, r_cold):
    """Matrix A and source b of the node balance: net inflow = b - A T."""
    n = len(kappa_elements)
    A = np.zeros((n + 1, n + 1))
    for i, k in enumerate(kappa_elements):
        g = k / step
        A[i, i] += g
        A[i + 1, i + 1] += g
        A[i, i + 1] -= g
        A[i + 1, i] -= g
    A[0, 0] += 1 / r_hot
    A[n, n] += 1 / r_cold
    b = np.zeros(n + 1)
    b[0] = DT / r_hot
    return A, b


def steady(d, r_hot=R1, r_cold=R2, layer=0.0, kappa_layer=kappa):
    """Steady flux out of the cold face, and the node temperatures."""
    k = np.full(round(d / step), kappa)
    k[:round(layer / step)] = kappa_layer
    A, b = balance_matrix(k, r_hot, r_cold)
    T = np.linalg.solve(A, b)
    return T[-1] / r_cold, T


def k_solved(d, **options):
    return steady(d, **options)[0] * d / DT


def k_formula(d):
    return d / (d / kappa + R)


def close(a, b, tol=1e-8):   # tolerance covers roundoff of the linear solver
    return abs(a - b) <= tol * abs(b)


print(f"film conductivity kappa = {kappa:.3f} W/(m K)")
print(f"hot interface R1 = {R1/1e-9:.1f} 1e-9 m^2 K/W")
print(f"cold interface R2 = {R2/1e-9:.1f} 1e-9 m^2 K/W")
print(f"total interface R = {R/1e-9:.1f} 1e-9 m^2 K/W")
print(f"total temperature difference = {DT:.1f} K")
ell = kappa * R
print(f"equivalent length kappa*R = {ell/nm:.2f} nm")

# Apparent conductivity against thickness
print("d (nm) | k_app formula, k_app solved (W/(m K)) | shortfall (%)")
for d in np.array([9, 30, 100, 300, 1000]) * nm:
    ks, kf = k_solved(d), k_formula(d)
    assert close(ks, kf)
    shortfall = 1 - ks / kappa
    assert close(shortfall, ell / (d + ell), 1e-6)
    print(f"{d/nm:6.0f} | {kf:.5f}, {ks:.5f} | {100*shortfall:.2f}")
assert close(k_solved(ell), kappa / 2)

# Temperature drops in one film, and exchange of the two interfaces
d = 100 * nm
q, T = steady(d)
drop_hot, drop_film, drop_cold = DT - T[0], T[0] - T[-1], T[-1]
total = d / kappa + R
assert close(drop_hot, DT * R1 / total)
assert close(drop_film, DT * (d / kappa) / total)
assert close(drop_cold, DT * R2 / total)
assert close(q * d / drop_film, kappa)
assert np.allclose(T, np.linspace(T[0], T[-1], len(T)), atol=1e-7)
q_swap, T_swap = steady(d, r_hot=R2, r_cold=R1)
assert close(q_swap, q) and abs(T_swap.mean() - T.mean()) > 0.1
print(f"100 nm film: d/kappa = {d/kappa/1e-9:.2f} 1e-9 m^2 K/W")
print(f"100 nm film: d/kappa + R = {total/1e-9:.2f} 1e-9 m^2 K/W")
print(f"100 nm film: steady flux = {q/1e6:.3f} MW/m^2")
print(f"100 nm film: hot jump = {drop_hot:.4f} K")
print(f"100 nm film: drop inside film = {drop_film:.4f} K")
print(f"100 nm film: cold jump = {drop_cold:.4f} K")
print(f"flux*d/(drop inside film) = {q*d/drop_film:.4f} W/(m K)")
print(f"mean film temperature above cold side = {T.mean():.4f} K")
print(f"same, interfaces exchanged = {T_swap.mean():.4f} K")

# Thick-film and thin-film limits
d_thick, d_thin = 1000 * nm, 1 * nm
thick_ratio = kappa * (1 - ell / d_thick) / k_solved(d_thick)
thin_ratio = (d_thin / R) / k_solved(d_thin)
assert close(1 - thick_ratio, (ell / d_thick) ** 2, 1e-3)  # small difference
assert close(thin_ratio, 1 + d_thin / ell)
print(f"thick estimate / solved k_app at 1000 nm = {thick_ratio:.6f}")
print(f"thin estimate / solved k_app at 1 nm = {thin_ratio:.4f}")


# Two films separate kappa and R; a damaged layer shifts the intercept
def two_films(d1, d2, **options):
    r1 = d1 / k_solved(d1, **options)
    r2 = d2 / k_solved(d2, **options)
    k = (d2 - d1) / (r2 - r1)
    return r1, r2, k, r1 - d1 / k


d1, d2, d3 = 30 * nm, 100 * nm, 300 * nm
r1, r2, k_fit, R_fit = two_films(d1, d2)
assert close(k_fit, kappa, 1e-7) and close(R_fit, R, 1e-6)
print(f"d/k_app at 30 nm = {r1/1e-9:.2f} 1e-9 m^2 K/W")
print(f"d/k_app at 100 nm = {r2/1e-9:.2f} 1e-9 m^2 K/W")
print(f"kappa from two films = {k_fit:.4f} W/(m K)")
print(f"R from two films = {R_fit/1e-9:.3f} 1e-9 m^2 K/W")

t, k_bad = 5 * nm, 0.15
damage = dict(layer=t, kappa_layer=k_bad)
r1, r2, k_fit, R_fit = two_films(d1, d2, **damage)
assert close(k_fit, kappa, 1e-7)
assert close(R_fit, R + t * (1 / k_bad - 1 / kappa), 1e-6)
assert close(d3 / k_solved(d3, **damage), d3 / k_fit + R_fit, 1e-7)
print(f"damaged layer: {t/nm:.1f} nm thick, {k_bad:.3f} W/(m K)")
print(f"damaged, d/k_app at 30 nm = {r1/1e-9:.2f} 1e-9 m^2 K/W")
print(f"damaged, d/k_app at 100 nm = {r2/1e-9:.2f} 1e-9 m^2 K/W")
print(f"damaged, kappa from two films = {k_fit:.4f} W/(m K)")
print(f"damaged, intercept = {R_fit/1e-9:.3f} 1e-9 m^2 K/W")

# Warm-up of the 100 nm film from the temperature of the cold reservoir
A, b = balance_matrix(np.full(round(d / step), kappa), R1, R2)
mass = np.full(len(b), heat_capacity * step)
mass[[0, -1]] /= 2
rates, modes = eigh(A, np.diag(mass))


def fluxes(time):
    growth = (1 - np.exp(-rates * time)) / rates
    temperature = modes @ (growth * (modes.T @ b))
    return (DT - temperature[0]) / R1, temperature[-1] / R2


print(f"heat capacity = {heat_capacity/1e6:.2f} MJ/(m^3 K)")
print(f"slowest relaxation time = {1e9/rates[0]:.2f} ns")
for time in (5e-9, 20e-9, 100e-9):
    q_in, q_out = fluxes(time)
    print(f"{time*1e9:.0f} ns: flux in {q_in/1e6:.3f},"
          f" out {q_out/1e6:.3f} MW/m^2")
q_in, q_out = fluxes(5e-9)
assert q_in > 1.1 * q and q_out < 0.9 * q
q_in, q_out = fluxes(1e-6)
assert close(q_in, q, 1e-6) and close(q_out, q, 1e-6)

print("tests ok")
```

Printed output:

```
film conductivity kappa = 0.300 W/(m K)
hot interface R1 = 10.0 1e-9 m^2 K/W
cold interface R2 = 20.0 1e-9 m^2 K/W
total interface R = 30.0 1e-9 m^2 K/W
total temperature difference = 10.0 K
equivalent length kappa*R = 9.00 nm
d (nm) | k_app formula, k_app solved (W/(m K)) | shortfall (%)
     9 | 0.15000, 0.15000 | 50.00
    30 | 0.23077, 0.23077 | 23.08
   100 | 0.27523, 0.27523 | 8.26
   300 | 0.29126, 0.29126 | 2.91
  1000 | 0.29732, 0.29732 | 0.89
100 nm film: d/kappa = 333.33 1e-9 m^2 K/W
100 nm film: d/kappa + R = 363.33 1e-9 m^2 K/W
100 nm film: steady flux = 27.523 MW/m^2
100 nm film: hot jump = 0.2752 K
100 nm film: drop inside film = 9.1743 K
100 nm film: cold jump = 0.5505 K
flux*d/(drop inside film) = 0.3000 W/(m K)
mean film temperature above cold side = 5.1376 K
same, interfaces exchanged = 4.8624 K
thick estimate / solved k_app at 1000 nm = 0.999919
thin estimate / solved k_app at 1 nm = 1.1111
d/k_app at 30 nm = 130.00 1e-9 m^2 K/W
d/k_app at 100 nm = 363.33 1e-9 m^2 K/W
kappa from two films = 0.3000 W/(m K)
R from two films = 30.000 1e-9 m^2 K/W
damaged layer: 5.0 nm thick, 0.150 W/(m K)
damaged, d/k_app at 30 nm = 146.67 1e-9 m^2 K/W
damaged, d/k_app at 100 nm = 380.00 1e-9 m^2 K/W
damaged, kappa from two films = 0.3000 W/(m K)
damaged, intercept = 46.667 1e-9 m^2 K/W
heat capacity = 1.50 MJ/(m^3 K)
slowest relaxation time = 6.01 ns
5 ns: flux in 53.283, out 5.767 MW/m^2
20 ns: flux in 29.488, out 25.579 MW/m^2
100 ns: flux in 27.523, out 27.523 MW/m^2
tests ok
```
